# Why elastic acoustic scattering cannot produce the zero-field Maxwellian: a numerical check

```python
"""
Result under test: at zero field, elastic equipartition acoustic scattering
plus optical phonons of the single energy w0 conserves (energy modulo w0), so
a general initial distribution does not thermalize;
acoustic phonons sampled with energy s*q and Bose weights
N (absorption), N+1 (emission) lead to the Maxwellian.
Hartree atomic units, temperature as an energy.
m mass, s sound speed, Xi acoustic deformation potential, rho mass density,
D optical deformation field, w0 optical phonon energy, T lattice temperature,
k electron momentum, q phonon momentum, mu cosine of k with a fixed axis.
Acoustic modes: 'elastic', 'bose' (weights N, N+1), 'equal' (T/w for both).
"""
import numpy as np
from scipy import constants, integrate, linalg, special

m, s, Xi, rho, D, w0, T = 1.0, 2e-3, 0.3, 1e3, 0.1, 1e-3, 1e-4
kelvin = constants.physical_constants['hartree-kelvin relationship'][0]
ps = constants.physical_constants['atomic unit of time'][0] * 1e12
rng = np.random.default_rng(12345)
c_opt = D**2 * m / (2 * np.pi * rho * w0)


def elastic_rate(k, s=s, T=T):
    return Xi**2 * m * k * T / (np.pi * rho * s**2)


def windows(k, s=s):
    """Lower and upper q for absorption, upper q for emission."""
    return (2 * np.maximum(m * s - k, 0), 2 * (k + m * s),
            2 * np.maximum(k - m * s, 0))


def moments(power, k, s, T, mode='bose'):
    """Rate integrals of (energy change)**power: absorption, emission."""
    lo, hi, he = windows(k, s)
    extra = 1.0 if mode == 'bose' else 0.0

    def number(q):
        return 1 / np.expm1(s * q / T) if mode == 'bose' else T / (s * q)
    up = integrate.quad(lambda q: q**2 * (s * q)**power * number(q),
                        lo, hi, epsabs=0, epsrel=1e-10)[0]
    down = integrate.quad(lambda q: q**2 * (s * q)**power
                          * (number(q) + extra), 0, he,
                          epsabs=0, epsrel=1e-10)[0]
    pref = Xi**2 * m / (4 * np.pi * rho * s * k)
    return pref * up, pref * (-1)**power * down


# Golden rule with a broadened delta function against the reduced rates
def delta(x, width):
    return np.exp(-0.5 * (x / width)**2) / (width * np.sqrt(2 * np.pi))


k_T = np.sqrt(2 * m * T)
nq, nc = 1000, 4000
q_grid = ((np.arange(nq) + 0.5) * 0.04 / nq)[:, None]
c_grid = (-1 + (np.arange(nc) + 0.5) * 2 / nc)[None, :]
bose = 1 / np.expm1(s * q_grid / T)
cell = (0.04 / nq) * (2 / nc)
golden = (2 * np.pi)**2 / (2 * np.pi)**3 * Xi**2 / (2 * rho * s) * cell
mismatch = (q_grid**2 + 2 * k_T * q_grid * c_grid) / (2 * m) - s * q_grid
abs_def = golden * np.sum(q_grid**3 * bose * delta(mismatch, 1e-6))
mismatch = (q_grid**2 - 2 * k_T * q_grid * c_grid) / (2 * m) + s * q_grid
em_def = golden * np.sum(q_grid**3 * (bose + 1) * delta(mismatch, 1e-6))
abs_rate, em_rate = moments(0, k_T, s, T)
assert abs(abs_def / abs_rate - 1) < 0.01   # finite width of the delta
assert abs(em_def / em_rate - 1) < 0.01

kf = np.linspace(0, 0.1, 200001)
opt_def = (4 * np.pi * 2 * np.pi / (2 * np.pi)**3 * D**2 / (2 * rho * w0)
           * np.sum(kf**2 * delta(kf**2 / (2 * m) - w0, 1e-6))
           * (kf[1] - kf[0]))
assert abs(opt_def / (c_opt * np.sqrt(2 * m * w0)) - 1) < 1e-3

# Quasi-elastic formulas for rate, drift, diffusion: small sound speed
s_small = 2e-4
for energy in (T, 5 * T):
    k = np.sqrt(2 * m * energy)
    G = elastic_rate(k, s_small)
    unit = 2 * m * s_small**2 * G
    assert abs(sum(moments(0, k, s_small, T)) / G - 1) < 5e-3
    assert abs(sum(moments(1, k, s_small, T))
               / (unit * (2 - energy / T)) - 1) < 5e-3
    assert abs(sum(moments(2, k, s_small, T))
               / (2 * unit * energy) - 1) < 5e-3
    assert abs(sum(moments(1, k, s_small, T, 'equal'))
               / (2 * unit) - 1) < 5e-3


def simulate(k, mu, duration, T, mode):
    """Free flights and collisions; rejected proposals are null collisions."""
    k, mu = k.copy(), mu.copy()
    left = np.full(k.size, float(duration))
    alive = np.arange(k.size)
    n0 = 1 / np.expm1(w0 / T)
    pref = Xi**2 * m * T / (4 * np.pi * rho * s**2)
    while alive.size:
        p = k[alive]
        e = p**2 / (2 * m)
        lo, hi, he = windows(p)
        x_top = s * he / T if mode == 'bose' else np.zeros(p.size)
        if mode == 'elastic':
            r1, r2 = elastic_rate(p, s, T), np.zeros(p.size)
        else:
            r1 = pref * (hi**2 - lo**2) / (2 * p)
            r2 = pref * he**2 * (1 + x_top) / (2 * p)
        r3 = c_opt * n0 * np.sqrt(2 * m * (e + w0))
        r4 = c_opt * (n0 + 1) * np.sqrt(2 * m * np.maximum(e - w0, 0))
        total = r1 + r2 + r3 + r4
        left[alive] -= rng.exponential(size=p.size) / total
        u = rng.random(p.size) * total
        channel = ((u >= r1).astype(int) + (u >= r1 + r2)
                   + (u >= r1 + r2 + r3))
        new_k, new_mu = p.copy(), rng.uniform(-1, 1, p.size)
        new_k[channel == 2] = np.sqrt(2 * m * (e[channel == 2] + w0))
        new_k[channel == 3] = np.sqrt(
            2 * m * np.maximum(e[channel == 3] - w0, 1e-18))
        if mode != 'elastic':
            i = np.flatnonzero(channel < 2)
            up = channel[i] == 0
            a = np.where(up, lo[i]**2, 0)
            b = np.where(up, hi[i]**2, he[i]**2)
            q = np.sqrt(a + (b - a) * (1 - rng.random(i.size)))
            if mode == 'bose':
                x = s * q / T
                chance = np.where(up, x / np.expm1(x),
                                  x / -np.expm1(-x) / (1 + x_top[i]))
            else:
                chance = np.ones(i.size)
            accept = rng.random(i.size) < chance
            sign = np.where(up, 1.0, -1.0)
            cosine = np.clip((2 * m * s - sign * q) / (2 * p[i]), -1, 1)
            along = p[i] + sign * q * cosine
            across = q * np.sqrt(1 - cosine**2)
            size = np.maximum(np.hypot(along, across), 1e-9)
            old = mu[alive[i]]
            turn = (along * old + across * np.sqrt(1 - old**2)
                    * np.cos(2 * np.pi * rng.random(i.size))) / size
            new_k[i] = np.where(accept, size, p[i])
            new_mu[i] = np.where(accept, np.clip(turn, -1, 1), old)
        go = left[alive] > 0
        alive = alive[go]
        k[alive], mu[alive] = new_k[go], new_mu[go]
    return k, mu


# Independent deterministic solver on an energy grid
M = 200
n_bins = 3 * M
de = w0 / M
e_grid = (np.arange(n_bins) + 0.5) * de
k_grid = np.sqrt(2 * m * e_grid)


def generator(mode):
    """Matrix G with d(population)/dt = G @ population."""
    G = np.zeros((n_bins, n_bins))
    lo, hi, he = windows(k_grid)
    if mode != 'elastic':
        for i in range(n_bins):
            pref = Xi**2 * m / (4 * np.pi * rho * s * k_grid[i]) * de / s
            w = e_grid[i + 1:] - e_grid[i]
            q = w / s
            n = 1 / np.expm1(w / T) if mode == 'bose' else T / w
            G[i + 1:, i] += pref * q**2 * n * ((q >= lo[i]) & (q <= hi[i]))
            w = e_grid[i] - e_grid[:i]
            q = w / s
            n = 1 / -np.expm1(-w / T) if mode == 'bose' else T / w
            G[:i, i] += pref * q**2 * n * (q <= he[i])
    n0 = 1 / np.expm1(w0 / T)
    low = np.arange(n_bins - M)
    G[low + M, low] += c_opt * n0 * k_grid[low + M]
    G[low, low + M] += c_opt * (n0 + 1) * k_grid[low]
    G[np.arange(n_bins), np.arange(n_bins)] -= G.sum(axis=0)
    return G


maxwell = np.sqrt(e_grid) * np.exp(-e_grid / T)
maxwell /= maxwell.sum()
spectra = {}
for mode in ('elastic', 'bose'):
    G = generator(mode)
    root = np.sqrt(maxwell)
    S = G * root[None, :] / root[:, None]
    assert np.max(np.abs(S - S.T)) < 1e-9 * np.max(np.abs(S))
    spectra[mode] = np.sort(-linalg.eigvalsh(0.5 * (S + S.T)))
zero_elastic = int(np.sum(spectra['elastic'] < 1e-12))
zero_bose = int(np.sum(spectra['bose'] < 1e-12))
assert zero_elastic == M and zero_bose == 1
tau_slow = 1 / spectra['bose'][1]

# Same injected ensemble, three acoustic treatments
N = 40000
e_start = rng.uniform(0, 3 * w0, N)
k_start, mu_start = np.sqrt(2 * m * e_start), np.ones(N)
t_mid, t_end = 1e6, 1.5e7
assert t_end > 6 * tau_slow


def distance(sample, cdf):
    f = cdf(np.sort(sample))
    n = np.arange(sample.size)
    return max(np.max((n + 1) / sample.size - f), np.max(f - n / sample.size))


def maxwell_cdf(e):
    return special.gammainc(1.5, e / T)


k_el, mu_el = simulate(k_start, mu_start, t_end, T, 'elastic')
e_el = k_el**2 / (2 * m)
k_mid, mu_mid = simulate(k_start, mu_start, t_mid, T, 'bose')
e_mid = k_mid**2 / (2 * m)
k_in, mu_in = simulate(k_mid, mu_mid, t_end - t_mid, T, 'bose')
e_in = k_in**2 / (2 * m)
k_eq, mu_eq = simulate(k_start, mu_start, t_end, T, 'equal')
e_eq = k_eq**2 / (2 * m)

limit = 1.95 / np.sqrt(N)       # about one chance in a thousand
d_flat = distance(e_el, lambda e: np.clip(e / w0, 0, 1))
d_el, d_in = distance(e_el, maxwell_cdf), distance(e_in, maxwell_cdf)
assert d_flat < limit and d_in < limit and d_el > 20 * limit
r = (np.arange(2000) + 0.5)[:, None] * w0 / 2000
rungs = r + w0 * np.arange(8)[None, :]
weight = np.sqrt(rungs) * np.exp(-(rungs - r) / T)
ladder_mean = np.mean(np.sum(rungs * weight, 1) / np.sum(weight, 1))
assert abs(e_el.mean() / ladder_mean - 1) < 0.02
assert abs(e_in.mean() / (1.5 * T) - 1) < 0.02

p0 = np.full(n_bins, 1 / n_bins)
grid_mid = e_grid @ (linalg.expm(generator('bose') * t_mid) @ p0)
assert abs(e_mid.mean() / grid_mid - 1) < 0.03   # grid and sampling error
G = generator('equal')
G[-1] = np.max(np.abs(G))
rhs = np.zeros(n_bins)
rhs[-1] = G[-1, 0]
grid_equal = e_grid @ np.linalg.solve(G, rhs)
assert abs(e_eq.mean() / grid_equal - 1) < 0.03
assert e_eq.mean() > 2 * e_in.mean()

# Momentum relaxes under elastic scattering although energy does not
k_half = np.sqrt(m * w0)
G_half = elastic_rate(k_half)
k_b, mu_b = simulate(np.full(N, k_half), np.ones(N), 1 / G_half, T, 'elastic')
assert abs(mu_b.mean() - np.exp(-1)) < 0.015
beam_shift = np.mean(k_b**2 / (2 * m)) / (0.5 * w0) - 1
assert abs(beam_shift) < 2e-3

# Hot optical phonons thermalize the ladder, not the remainder
T_hot = w0
k_h, mu_h = simulate(np.full(20000, k_half), np.ones(20000), 1e6, T_hot,
                     'elastic')
level = k_h**2 / (2 * m * w0) - 0.5
comb_error = np.max(np.abs(level - np.round(level)))
assert comb_error < 1e-8
j = np.arange(40)
p_ladder = np.sqrt(j + 0.5) * np.exp(-j * w0 / T_hot)
p_ladder /= p_ladder.sum()
p_mc = np.array([np.mean(np.round(level) == i) for i in range(4)])
assert np.max(np.abs(p_mc - p_ladder[:4])) < 0.018   # five standard errors

n0 = 1 / np.expm1(w0 / T)
k5 = np.sqrt(10 * m * T)
drift_exact = sum(moments(1, k5, s, T))
drift_formula = 2 * m * s**2 * elastic_rate(k5) * (2 - 5)
print(f"mass m = {m:g} a.u.; sound speed s = {s:g} a.u.")
print(f"acoustic potential Xi = {Xi:g} Ha; density rho = {rho:g} a.u.")
print(f"optical field D = {D:g} Ha/bohr; phonon w0 = {w0:g} Ha")
print(f"lattice temperature T = {T:g} Ha = {T*kelvin:.2f} K")
print(f"optical phonon number N0 = {n0:.3e}")
print(f"electrons = {N}; run time = {t_end:.3g} a.u. = {t_end*ps:.1f} ps")
print(f"elastic rate at energy T = {elastic_rate(k_T):.4e} a.u.")
print(f"inelastic absorption rate at T = {abs_rate:.4e} a.u.")
print(f"inelastic emission rate at T = {em_rate:.4e} a.u.")
print(f"same from golden-rule integral: {abs_def:.4e}, {em_def:.4e} a.u.")
print(f"collisions per energy relaxation T/(2ms^2) = {T/(2*m*s*s):.2f}")
print(f"drift at 5T, full quadrature = {drift_exact:.4e} a.u.")
print(f"drift at 5T, quasi-elastic formula = {drift_formula:.4e} a.u.")
wait = 1 / (c_opt * n0 * np.sqrt(2 * m * 1.5 * w0))
print(f"wait for optical absorption at w0/2 = {wait:.3e} a.u.")
print(f"elastic collision time at w0/2 = {1/G_half:.3e} a.u.")
print(f"beam mean cosine after that time = {mu_b.mean():.4f}")
print(f"beam relative mean-energy change = {beam_shift:.1e}")
print(f"stationary states on grid, elastic + optical = {zero_elastic}")
print(f"stationary states on grid, inelastic + optical = {zero_bose}")
print(f"grid: {M} bins per w0, {n_bins} bins in all")
print(f"slowest relaxation time on grid = {tau_slow:.3e} a.u. = {tau_slow*ps:.2f} ps")
print(f"initial mean energy = {e_start.mean():.4e} Ha")
print(f"Maxwellian mean energy 3T/2 = {1.5*T:.4e} Ha")
print(f"ladder formula mean energy = {ladder_mean:.4e} Ha")
for name, e in (('elastic', e_el), ('inelastic', e_in), ('equal-weight', e_eq)):
    print(f"{name} final mean = {e.mean():.4e} Ha, "
          f"(2/3)mean = {2*e.mean()*kelvin/3:.2f} K")
    print(f"{name} fraction above 3T = {np.mean(e > 3*T):.4f}")
print(f"Maxwellian fraction above 3T = {1-maxwell_cdf(3*T):.4f}")
print(f"equal-weight grid stationary mean = {grid_equal:.4e} Ha")
print(f"largest CDF gap, elastic to Maxwellian = {d_el:.4f}")
print(f"largest CDF gap, elastic to flat on (0,w0) = {d_flat:.4f}")
print(f"largest CDF gap, inelastic to Maxwellian = {d_in:.4f}")
print(f"sampling limit for the CDF gap = {limit:.4f}")
print(f"inelastic mean at {t_mid:.1e} a.u.: Monte Carlo {e_mid.mean():.4e} Ha")
print(f"inelastic mean at {t_mid:.1e} a.u.: grid {grid_mid:.4e} Ha")
print(f"hot ladder test: T = {T_hot:g} Ha, start at w0/2")
for i in range(4):
    print(f"rung {i}: formula {p_ladder[i]:.4f}, Monte Carlo {p_mc[i]:.4f}")
print(f"largest departure from the rungs = {comb_error:.1e} w0")
print("success")
```

Output:

```
mass m = 1 a.u.; sound speed s = 0.002 a.u.
acoustic potential Xi = 0.3 Ha; density rho = 1000 a.u.
optical field D = 0.1 Ha/bohr; phonon w0 = 0.001 Ha
lattice temperature T = 0.0001 Ha = 31.58 K
optical phonon number N0 = 4.540e-05
electrons = 40000; run time = 1.5e+07 a.u. = 362.8 ps
elastic rate at energy T = 1.0129e-05 a.u.
inelastic absorption rate at T = 5.2920e-06 a.u.
inelastic emission rate at T = 4.3741e-06 a.u.
same from golden-rule integral: 5.2919e-06, 4.3741e-06 a.u.
collisions per energy relaxation T/(2ms^2) = 12.50
drift at 5T, full quadrature = -5.1739e-10 a.u.
drift at 5T, quasi-elastic formula = -5.4356e-10 a.u.
wait for optical absorption at w0/2 = 2.527e+08 a.u.
elastic collision time at w0/2 = 4.415e+04 a.u.
beam mean cosine after that time = 0.3644
beam relative mean-energy change = 5.0e-05
stationary states on grid, elastic + optical = 200
stationary states on grid, inelastic + optical = 1
grid: 200 bins per w0, 600 bins in all
slowest relaxation time on grid = 1.119e+06 a.u. = 27.07 ps
initial mean energy = 1.4987e-03 Ha
Maxwellian mean energy 3T/2 = 1.5000e-04 Ha
ladder formula mean energy = 5.0010e-04 Ha
elastic final mean = 4.9855e-04 Ha, (2/3)mean = 104.95 K
elastic fraction above 3T = 0.6989
inelastic final mean = 1.5173e-04 Ha, (2/3)mean = 31.94 K
inelastic fraction above 3T = 0.1158
equal-weight final mean = 3.2856e-04 Ha, (2/3)mean = 69.17 K
equal-weight fraction above 3T = 0.4509
Maxwellian fraction above 3T = 0.1116
equal-weight grid stationary mean = 3.2876e-04 Ha
largest CDF gap, elastic to Maxwellian = 0.5879
largest CDF gap, elastic to flat on (0,w0) = 0.0051
largest CDF gap, inelastic to Maxwellian = 0.0072
sampling limit for the CDF gap = 0.0097
inelastic mean at 1.0e+06 a.u.: Monte Carlo 2.2633e-04 Ha
inelastic mean at 1.0e+06 a.u.: grid 2.2709e-04 Ha
hot ladder test: T = 0.001 Ha, start at w0/2
rung 0: formula 0.4622, Monte Carlo 0.4621
rung 1: formula 0.2945, Monte Carlo 0.2913
rung 2: formula 0.1399, Monte Carlo 0.1396
rung 3: formula 0.0609, Monte Carlo 0.0644
largest departure from the rungs = 7.1e-15 w0
success
```
